# Diode charge-depletion time under a linear current ramp: bracketed Newton iteration

## What goes wrong

A bipolar diode that has carried forward current holds a plasma of electrons and holes. When the circuit ramps the current down and through zero, the diode goes on conducting in reverse until that charge has been extracted or has recombined. Two short estimates of the time needed are tempting: the current-zero time plus one lifetime, or the time found by ignoring recombination. Each fails where the other is useful, and at intermediate ramps both fail: for the values below at 100 A/µs they are 25% and 35% too long.

Take 25 A of steady forward current and a lifetime of 0.5 µs. At a ramp of 1000 A/µs the first estimate gives 0.525 µs, while the charge equation gives 0.167 µs. At 10 A/µs the second gives 5.46 µs, while the charge equation gives 3.00 µs.

Solving the charge equation numerically has its own trap. Newton iteration started at zero time divides by zero after a long forward period, and after a short forward pulse it converges to a negative time. The scheme below starts from a proven upper bound and avoids both faults.

## Model and equation to be solved

Let $Q$ be the stored charge of one carrier type, $\tau$ its effective lifetime, and $i$ the current, positive in the forward direction. Charge control lumps the whole plasma into one number:

$$\frac{dQ}{dt}=i(t)-\frac{Q}{\tau},\qquad i(t)=I-at,\qquad Q(0)=Q_0 .$$

Here $I$, $a$ and $\tau$ are positive constants and $0<Q_0\le I\tau$. The upper limit is the steady forward charge, for which $dQ/dt=0$ at current $I$. A forward pulse of length $t_p$ into an empty diode gives less:

$$Q_0=I\tau\left(1-e^{-t_p/\tau}\right).$$

For a particular solution, try $A+Bt$. Substitution gives $B=I-at-(A+Bt)/\tau$. The terms in $t$ require $B=-a\tau$; the constants then require $A=\tau(I-B)=I\tau+a\tau^2$. Adding the homogeneous solution $Ce^{-t/\tau}$ and imposing $Q(0)=Q_0$ gives

$$Q(t)=\tau(I-at)+a\tau^2+(Q_0-I\tau-a\tau^2)e^{-t/\tau}.$$

The depletion time $T$ is the positive zero of this function. Beyond it the formula gives negative charge and has no physical meaning. Define

$$x=\frac{t}{\tau},\qquad s=\frac{I}{a\tau},\qquad \kappa=\frac{Q_0}{a\tau^2},\qquad c=1+s-\kappa .$$

The number $s$ is the current-zero time $I/a$ in lifetimes. Since $\kappa\le s$, we have $c\ge1$. Dividing $Q$ by $-a\tau^2$ gives

$$F(x)=-\frac{Q}{a\tau^2}=x-s-1+ce^{-x}=0 .$$

## One positive root, and a bracket for it

At the origin $F(0)=-\kappa<0$. The second derivative $F''=ce^{-x}$ is positive, so $F$ is convex, and $F\to\infty$ as $x\to\infty$. There is therefore at least one positive root. There cannot be two: if $0<x_1<x_2$ were both roots, convexity would place $F(x_1)$ on or below the chord from $F(0)<0$ to $F(x_2)=0$, which is negative at $x_1$. For $x\to-\infty$ the exponential dominates and $F\to\infty$ again, so a negative root exists too. It is the one to avoid.

The current-zero point is a lower bound, because

$$F(s)=-1+(1+s-\kappa)e^{-s}<-1+(1+s)e^{-s}<0,$$

where the last step uses $e^s>1+s$. One upper bound follows from $F(s+1)=ce^{-(s+1)}>0$.

A second comes from switching recombination off. Let $Q_\infty(t)=Q_0+It-at^2/2$ be the lossless charge. Integrating the charge equation gives

$$Q_\infty(t)-Q(t)=\frac1\tau\int_0^tQ(t')\,dt'.$$

At $t=T$ the right side is positive and $Q(T)=0$, so $Q_\infty(T)>0$. Hence $T$ precedes the lossless time, the positive solution of $aT_\infty^2/2-IT_\infty-Q_0=0$:

$$T_\infty=\frac{I+\sqrt{I^2+2aQ_0}}{a},\qquad \frac{T_\infty}{\tau}=s+\sqrt{s^2+2\kappa}.$$

Writing $x_*=T/\tau$, the bracket is

$$s<x_*<\min\left[s+1,\;s+\sqrt{s^2+2\kappa}\right].$$

## Why Newton's method descends safely

The derivative is $F'=1-ce^{-x}$. Replacing $ce^{-x}$ by $F-x+s+1$ gives

$$F'(x)=x-s-F(x).$$

At the lower end this reads $F'(s)=-F(s)>0$. Since $F''>0$, the slope stays positive throughout the bracket.

Start at the upper end, where $F>0$. A Newton step subtracts the positive quantity $F/F'$, so the iterate decreases. A tangent to a convex function lies below the function, so the tangent's zero cannot lie to the left of the root. The iterates thus form a decreasing sequence bounded below by $x_*$. At their limit the step $F/F'$ vanishes, so the limit is the root.

With $e_k=x_k-x_*$, Taylor's theorem about $x_k$ gives

$$0=F(x_k)-F'(x_k)e_k+\tfrac12F''(\xi)e_k^2$$

for some $\xi$ between $x_*$ and $x_k$. Solving for $F(x_k)$ and inserting it in $e_{k+1}=e_k-F(x_k)/F'(x_k)$ gives

$$e_{k+1}=\frac{F''(\xi)}{2F'(x_k)}e_k^2 .$$

Near the root $F'\to x_*-s$ and $F''=ce^{-x_*}=1+s-x_*$, so

$$\frac{e_{k+1}}{e_k^2}\to M=\frac{1+s-x_*}{2(x_*-s)} .$$

The denominator has a direct meaning: $a\tau(x_*-s)=aT-I$ is the reverse current at depletion.

Newton from the lower end behaves differently. Because $F'(s)=-F(s)$, its first step has length one and lands on $s+1$. For a fast ramp this lies outside the bracket. At $s=\kappa=0.05$ the upper end is about 0.37, while the step goes to 1.05. The scheme below then bisects instead, although Newton would also descend safely from $s+1$, where $F$ and $F'$ are positive.

Starting at $x=0$ is worse. There $F'(0)=\kappa-s$, which vanishes for $Q_0=I\tau$. For a smaller charge the first iterate is $\kappa/(\kappa-s)<0$, and in exact arithmetic convexity carries the later ones to the negative root. After a pulse this first iterate equals $1-e^{t_p/\tau}$, so for $t_p$ of about $7\tau$ or more the exponential overflows in double precision instead.

## Arithmetic that survives fast ramps

For a fast ramp $x$ is small, and $F$ becomes a small difference of terms near one. With unit rounding error $\epsilon$, that difference carries an absolute error of order $\epsilon$. After a long forward period the slope at the root is about $x$ and $x^2\approx2s$, so the relative error of the root is of order $\epsilon/x^2\approx\epsilon/(2s)$.

To remove the cancellation, set $d=s-\kappa$, so $c=1+d$, and write $e^{-x}=1+(e^{-x}-1)$:

$$F=h(x)+d(e^{-x}-1)-\kappa,\qquad h(x)=x+e^{-x}-1 .$$

At small $x$ sum

$$h(x)=\frac{x^2}{2}-\frac{x^3}{6}+\frac{x^4}{24}-\cdots .$$

The terms of $F$ are now no larger than order $x^2$, each with a small relative error. Division by a slope of order $x$ leaves an error of order $\epsilon x$, or $\epsilon$ relative to the root. The slope is formed in the same spirit, as $F'=-(e^{-x}-1)-de^{-x}$. The function `expm1(z)` below returns $e^z-1$ without cancellation.

```
depletion_time(I, a, tau, Q0):
    require I, a, tau > 0 and 0 < Q0 <= I*tau
    s = I/(a*tau);  k = Q0/(a*tau^2);  d = s - k
    lo = s
    hi = min(s+1, s + sqrt(s^2 + 2*k))
    x = hi
    repeat at most 80 times:
        m = expm1(-x)
        h = series(x) if x <= 0.5 else x + m
        F = h + d*m - k
        G = -m - d*exp(-x)
        if F == 0: return tau*x
        if F > 0: hi = x  else: lo = x
        y = x - F/G if G > 0 else infinity
        if y < lo or y > hi: y = (lo + hi)/2
        if |y - x| <= 8*eps*|y|: return tau*y
        x = y
    report failure
```

In exact arithmetic the bisection line is never used from this starting point. It guards against rounding and against a user-supplied start.

Each pass costs two exponential-type evaluations and, at small $x$, a short series; storage is constant. I ran the scheme in double precision for 45 logarithmically spaced $s$ from $10^{-8}$ to $10^3$, each with $\kappa/s=0.01$, 0.3, 0.8 and 1. No case needed more than five updates.

A closed form exists. With $w=x-s-1$, the equation becomes $we^w=-ce^{-(s+1)}$, so

$$x_*=s+1+W_0\left(-ce^{-(s+1)}\right).$$

The principal branch $W_0$ of the Lambert function applies because $x_*>s$ means $w>-1$. For $c=1$ and small $s$ the argument approaches $-1/e$, and its relative distance from that branch point is about $s$. Rounding the argument therefore spoils $s$ by a relative amount $\epsilon/s$. A library Lambert function does not cure this loss, because it occurs before the call.

## The slow-ramp limit

Hold $I$ and $\tau$ fixed and let $a\to0$, so $s\to\infty$. Put $x_*=s+1-\delta$ in $F=0$:

$$\delta=ce^{-(s+1)}e^\delta .$$

Since $c\le1+s$, the right side vanishes as $s$ grows, and to leading order

$$T=\frac Ia+\tau-\tau ce^{-(s+1)} .$$

Thus $T$ itself diverges, while the delay after current zero tends to $\tau$. The reason is visible in $Q(t)$: once the exponential has died out, $Q=\tau(I-at+a\tau)=\tau\,i(t-\tau)$. The charge follows the current one lifetime late.

## The infinite-lifetime limit: two cases

The limit depends on what is held fixed. If $Q_0$, $I$ and $a$ are fixed, $T\to T_\infty$. To find the approach, evaluate the integrated charge equation at $T=T_\infty-\delta t$. Since $Q_\infty'(T_\infty)=I-aT_\infty$, we have $Q_\infty(T)\approx\delta t\,(aT_\infty-I)$. In the recombination integral, $Q$ may be replaced by $Q_\infty$ to this order:

$$\delta t\approx\frac{1}{\tau(aT_\infty-I)}\left(Q_0T_\infty+\frac{IT_\infty^2}{2}-\frac{aT_\infty^3}{6}\right).$$

If instead the pulse length $t_p$ is fixed, $Q_0\to It_p$, and the limit is again finite, with $It_p$ in place of $Q_0$.

After a long forward period $Q_0=I\tau$ grows with the lifetime, and no finite limit exists. Now $c=1$ and $F=0$ reads $h(x)=s$. Set $u=\sqrt{2s}$ and insert $x=u+\alpha u^2+\beta u^3$ in the series for $h$. The terms in $u^3$ and $u^4$ give

$$\alpha-\frac16=0,\qquad \beta+\frac{\alpha^2}{2}-\frac\alpha2+\frac1{24}=0,$$

so $\alpha=1/6$ and $\beta=1/36$:

$$\frac T\tau=u+\frac{u^2}{6}+\frac{u^3}{36}+O(u^4),\qquad T\sim\sqrt{\frac{2I\tau}{a}} .$$

The leading term has a simple origin. At first recombination cancels the forward current $I$, leaving $dQ/dt\approx-at$. Later the two differ by at most $I$, which is small beside $aT$ when $s$ is small, so the charge $I\tau$ is removed when $aT^2/2\approx I\tau$.

## Worked example

The parameters are rough values for a 3.3 kV-class 4H-SiC PiN diode: area 0.25 cm², drift layer 30 µm, $I=25$ A, $\tau=0.5$ µs and $a=100$ A/µs. After a long forward period $Q_0=25\times0.5=12.5$ µC. Also $a\tau=50$ A and $a\tau^2=25$ µC, so $s=\kappa=0.5$ and $c=1$.

The lossless bound exceeds $s+1$, so the start is $x=1.5$. There $F=e^{-1.5}=0.2231$ and $F'=1-0.2231=0.7769$. The first update is $1.5-0.2231/0.7769=1.2128$. The sequence is

- $x_0=1.5$, error $3.0\times10^{-1}$;
- $x_1=1.212783$, error $1.4\times10^{-2}$;
- $x_2=1.198335$, error $4.5\times10^{-5}$;
- $x_3=1.198290$, error $4.3\times10^{-10}$.

The errors are differences from the converged root. The predicted factor is $M=0.216$, and $0.216\times(4.47\times10^{-5})^2=4.3\times10^{-10}$, as found. The result is $T=0.5\times1.19829=0.599$ µs, or 599 ns, with reverse current $100\times0.59915-25=34.9$ A.

To see where the charge went, integrate the charge equation from 0 to $T$. With $I_R=aT-I$,

$$IT-\frac{aT^2}{2}=\frac{I^2-I_R^2}{2a},$$

and therefore

$$Q_0+\frac{I^2}{2a}=\frac1\tau\int_0^TQ\,dt+\frac{I_R^2}{2a}.$$

The left side is $12.5+3.125=15.625$ µC. Reverse current extracts 6.10 µC, and 9.53 µC recombines. Recombination thus removes 61% of this total.

With $I$, $\tau$ and $Q_0$ unchanged, the ramp scan gives:

- 10 A/µs ($s=5$): $T=2.999$ µs, against the slow estimate of 3.000 µs. The correction $0.5e^{-6}=0.0012$ µs accounts for the difference.
- 1000 A/µs ($s=0.05$): $T=0.1669$ µs, against 0.1581 µs from $\sqrt{2I\tau/a}$. The three-term series gives 0.1669 µs.

Now hold $Q_0=12.5$ µC and $a=100$ A/µs while changing the lifetime. The lossless time is 0.8090 µs. At $\tau=5$ µs the root is 0.7772 µs and the first-order formula gives 0.7751 µs; at 50 µs they give 0.80565 and 0.80563 µs. At 0.5 µs the formula gives 0.470 µs instead of 0.599 µs, so it should not be used when $T$ is comparable with $\tau$.

A 0.2 µs pulse at the original lifetime leaves $Q_0=12.5(1-e^{-0.4})=4.12$ µC, a third of the steady charge. Yet $T=0.509$ µs, just 15% shorter. By the formula for $Q(t)$, the initial shortfall of 8.38 µC decays as $e^{-t/\tau}$. At 0.509 µs the fully charged diode therefore has only 3.0 µC left, which goes in the remaining 0.09 µs. For this case Newton from zero returns $-0.149$ µs.

## Where the model fails for a real diode

One large omission is the plasma's shape. For equal electron and hole densities $p(z,t)$ in a drift layer of width $W$,

$$\frac{\partial p}{\partial t}=D_a\frac{\partial^2p}{\partial z^2}-\frac p\tau,\qquad D_a=\frac{2D_nD_p}{D_n+D_p}.$$

At the p+ contact the electron current is zero: electron drift balances electron diffusion, and the same field doubles the hole diffusion current. With $J$ the current density and $q$ the elementary charge, $J=-2qD_p\,\partial p/\partial z$ there. Likewise $J=2qD_n\,\partial p/\partial z$ at the n+ contact. Integrating over the layer, the two boundary fluxes add to $D_aJ(1/D_n+1/D_p)/2=J$. The total charge therefore obeys the charge-control equation, but the density at a contact can reach zero while charge remains elsewhere.

I solved this equation with 200 finite-volume cells and Crank–Nicolson time steps, taking rough mobilities of 900 and 110 cm²/Vs at 300 K, which give $D_a=5.1$ cm²/s. The p+ edge clears at 0.446 µs, or 74% of $T$. At that moment 5.0 µC remains, 40% of $Q_0$, and the reverse current is 19.6 A. Raising both diffusivities 300-fold, with all else fixed, moves clearing to 99.7% of $T$; finite diffusion is thus the cause of the early clearing.

No charge is left at $T$, so under the same ramp clearing cannot come later: $T$ is an upper bound on it in this plasma model. After clearing, the junction can support voltage and the current need not follow the ramp, so $T$ must not be read as the time of peak reverse current. At 1000 A/µs the model's reverse current at depletion is 142 A, a consequence of the assumed ramp rather than a predicted peak.

Other effects, for the same example:

- **Temperature.** Assume that at 425 K the lifetime doubles and the mobilities halve. At the same $I$ and $a$, $T$ rises to 0.80 µs and clearing to 0.56 µs.
- **Emitter loss.** Let 20% of the initial loss rate scale as $Q^2$, with the same total at $Q_0$. Numerical integration gives $T=0.607$ µs, 1.3% longer, because the quadratic part weakens faster as $Q$ falls. This is a lumped stand-in, since emitter recombination follows the density at the contact rather than $Q$. Placing the same 20% at the p+ edge of the diffusion model, scaling as the square of the edge density and with $Q_0$ unchanged, moves the zero of the total charge to 0.616 µs, 2.8% longer.
- **Depletion charge.** With doping $3\times10^{15}$ cm⁻³, relative permittivity 9.7 and 1800 V across the junction, the depletion approximation gives a depth of 25 µm and a charge of 0.30 µC, or 2.4% of $Q_0$.
- **Breakdown.** Holes carrying 34.9 A at $10^7$ cm/s add $8.7\times10^{13}$ cm⁻³ to the positive space charge. The peak field at 1800 V is then 1.44 MV/cm, below a rough breakdown value of 2 MV/cm. The permittivity of 4H-SiC depends on direction and is somewhat larger along the c axis; a value of 10.3 changes the depth, charge and field to 26 µm, 0.31 µC and 1.40 MV/cm.

The mean plasma density at the start, $1.0\times10^{17}$ cm⁻³, is about 35 times the doping, and the lowest local density in the steady forward profile is about 25 times the doping. Both support the equal-density assumption at the start. The assumption fails close to a clearing edge, once the density there has fallen to the doping level. Keeping the electron density equal to the hole density plus the doping moves clearing from 0.446 to 0.441 µs, with 5.1 µC left. The mobilities matter about as much: 1100 and 120 cm²/Vs give 0.448 µs, while 600 and 80 cm²/Vs give 0.437 µs. The lifetime is an uncertain input, since it stands for bulk and contact losses together and varies with processing.

The algorithm also has a mathematical limit. If the current was stepped down before the ramp, $Q_0$ can exceed $I\tau$. Once $\kappa>1+s$, $c$ is negative, $F(s+1)<0$, and the bound $s+1$ fails. Such inputs should be rejected, as the pseudocode does, or given a separate bracket.

Numerical values quoted here were computed with a short program.
